# Dirac Hyperfine Splitting and the 1s Factor for a Point Nucleus

For one electron in the 1s state around a point nucleus with $Z=118$, the magnetic hyperfine splitting is 116 times the value given by the non-relativistic contact formula. At $Z=100$ the ratio is 3.98. If the charge at $Z=118$ is moved from a point to a shell of radius 6 fm, the ratio drops from 116 to 4.9, while the total energy of the state, in units of $mc^2$, changes merely from 0.508 to 0.515. That shift is 3.5 keV, or 1.4% of the binding energy, against a factor of about 24 in the splitting. The splitting therefore depends far more strongly than the energy on distances of nuclear size. The cause is the radial integral of $PQ/r^2$, evaluated here with all signs and factors.

## Result and conventions

The electron has charge $-e$ and mass $m$ and moves in a central potential energy $V(r)$. The nucleus is fixed and carries a point magnetic dipole $\boldsymbol\mu=g_I\mu_N\mathbf I/\hbar$. The interaction is treated to first order in $\boldsymbol\mu$. The unperturbed states are

$$\psi_{\kappa m}=\frac1r\begin{pmatrix}P(r)\,\Omega_{\kappa m}\\ iQ(r)\,\Omega_{-\kappa m}\end{pmatrix},\qquad \int_0^\infty(P^2+Q^2)\,dr=1,\qquad j=|\kappa|-\tfrac12 .$$

Within one level the interaction is $A\,\mathbf I\cdot\mathbf J/\hbar^2$, with

$$A=\frac{\mu_0}{4\pi}\,e c\,g_I\mu_N\,\frac{2\kappa}{j(j+1)}\int_0^\infty\frac{PQ}{r^2}\,dr. \tag{1}$$

For 1s and a point charge $Ze$, with $\gamma=\sqrt{1-(Z\alpha)^2}>\tfrac12$,

$$\int_0^\infty\frac{PQ}{r^2}\,dr=-Z\alpha\,\frac{Z^2}{a_0^2}\,F,\qquad F=\frac{1}{\gamma(2\gamma-1)}. \tag{2}$$

The sign of $Q$ depends on the phase convention. A code that stores the lower component as $-iQ$ has the opposite $Q$, and (1) then needs an extra minus sign.

## The interaction

The dipole field has the vector potential $\mathbf A=(\mu_0/4\pi)\,\boldsymbol\mu\times\mathbf r/r^3$. For charge $-e$, the momentum in $c\,\boldsymbol\alpha\cdot\mathbf p$ becomes $\mathbf p+e\mathbf A$, which adds $ec\,\boldsymbol\alpha\cdot\mathbf A$. Cyclic permutation, $\boldsymbol\alpha\cdot(\boldsymbol\mu\times\mathbf r)=\boldsymbol\mu\cdot(\mathbf r\times\boldsymbol\alpha)$, gives

$$H'=\frac{\mu_0}{4\pi}\,ec\;\boldsymbol\mu\cdot\frac{\hat{\mathbf r}\times\boldsymbol\alpha}{r^2}. \tag{3}$$

Since $\boldsymbol\alpha$ connects upper with lower components, the product $PQ$ must appear.

## Spherical spinors and radial equations

The spinors $\Omega_{\kappa m}$ are eigenfunctions of $J^2$ and $J_z$ with $\boldsymbol\sigma\cdot\mathbf L\,\Omega_{\kappa m}=-(1+\kappa)\hbar\,\Omega_{\kappa m}$. Let $\sigma_r=\boldsymbol\sigma\cdot\hat{\mathbf r}$, so that $\sigma_r^2=1$. From $[L_i,\hat r_j]=i\hbar\epsilon_{ijk}\hat r_k$ one finds $\mathbf L\times\hat{\mathbf r}+\hat{\mathbf r}\times\mathbf L=2i\hbar\hat{\mathbf r}$. Also $\mathbf L\cdot\hat{\mathbf r}=\hat{\mathbf r}\cdot\mathbf L=0$, because $\mathbf L=\mathbf r\times\mathbf p$ and $[L_i,\hat r_i]=0$. Multiplying out the Pauli matrices,

$$(\boldsymbol\sigma\cdot\mathbf L)\sigma_r+\sigma_r(\boldsymbol\sigma\cdot\mathbf L)=i\boldsymbol\sigma\cdot(2i\hbar\hat{\mathbf r})=-2\hbar\sigma_r .$$

Acting on $\Omega_{\kappa m}$, this gives $(\boldsymbol\sigma\cdot\mathbf L)\sigma_r\Omega_{\kappa m}=-(1-\kappa)\hbar\,\sigma_r\Omega_{\kappa m}$. Thus $\sigma_r$ turns $\kappa$ into $-\kappa$, and the phase is fixed by

$$\sigma_r\Omega_{\kappa m}=-\Omega_{-\kappa m}.$$

Next, write $\boldsymbol\sigma\cdot\mathbf p=\sigma_r(\sigma_r\,\boldsymbol\sigma\cdot\mathbf p)=\sigma_r(-i\hbar\partial_r+i\boldsymbol\sigma\cdot\mathbf L/r)$. Since $(P/r)'=P'/r-P/r^2$,

$$\boldsymbol\sigma\cdot\mathbf p\,\frac Pr\Omega_{\kappa m}=-\frac{i\hbar}{r}\left(P'-\frac Pr+\frac{(1+\kappa)P}{r}\right)\sigma_r\Omega_{\kappa m}=\frac{i\hbar}{r}\left(P'+\frac{\kappa P}{r}\right)\Omega_{-\kappa m}.$$

The lower component follows by $\kappa\to-\kappa$, $P\to iQ$. The Dirac equation, with $E$ including the rest energy, becomes

$$\hbar c\left(P'+\frac{\kappa}{r}P\right)=(E-V+mc^2)\,Q,\qquad \hbar c\left(-Q'+\frac{\kappa}{r}Q\right)=(E-V-mc^2)\,P. \tag{4}$$

## The angular factor

Take the matrix element of $(\hat{\mathbf r}\times\boldsymbol\alpha)/r^2$ between states $m'$ and $m$ of the same level. The factor $r^2$ of the volume element cancels the $1/r^2$ from the two spinors. What remains is $\int PQ/r^2\,dr$ times the angular integral of

$$i\,\Omega_{\kappa m'}^\dagger(\hat{\mathbf r}\times\boldsymbol\sigma)\Omega_{-\kappa m}-i\,\Omega_{-\kappa m'}^\dagger(\hat{\mathbf r}\times\boldsymbol\sigma)\Omega_{\kappa m}.$$

Inserting $\Omega_{-\kappa}=-\sigma_r\Omega_\kappa$ turns this into

$$\Omega_{\kappa m'}^\dagger\left[-i(\hat{\mathbf r}\times\boldsymbol\sigma)\sigma_r+i\sigma_r(\hat{\mathbf r}\times\boldsymbol\sigma)\right]\Omega_{\kappa m}.$$

With $\sigma_k\sigma_l=\delta_{kl}+i\epsilon_{klm}\sigma_m$, the first product is

$$\epsilon_{ijk}\hat r_j\sigma_k\sigma_l\hat r_l=\epsilon_{ijk}\hat r_j\hat r_k+i(\delta_{il}\delta_{jm}-\delta_{im}\delta_{jl})\hat r_j\hat r_l\sigma_m=i(\hat r_i\sigma_r-\sigma_i).$$

The term $\epsilon_{ijk}\hat r_j\hat r_k$ vanishes by antisymmetry. The second product is the Hermitian conjugate, $-i(\hat r_i\sigma_r-\sigma_i)$. Both terms in the bracket therefore equal $\hat{\mathbf r}\sigma_r-\boldsymbol\sigma$, and they add to $2(\hat{\mathbf r}\sigma_r-\boldsymbol\sigma)$.

Within a level of fixed $j$, a vector operator $\mathbf v$ acts as $\mathbf J\,(\mathbf J\cdot\mathbf v)/(\hbar^2j(j+1))$, by the projection theorem. With $\mathbf J=\mathbf L+\hbar\boldsymbol\sigma/2$ and $\mathbf L\cdot\hat{\mathbf r}=0$,

$$\mathbf J\cdot\hat{\mathbf r}\,\sigma_r=\frac\hbar2\sigma_r^2=\frac\hbar2,\qquad \mathbf J\cdot\boldsymbol\sigma=\mathbf L\cdot\boldsymbol\sigma+\frac{3\hbar}2\;\to\;\left(\frac12-\kappa\right)\hbar .$$

The difference is $\kappa\hbar$, so that

$$\frac{\hat{\mathbf r}\times\boldsymbol\alpha}{r^2}\;\to\;\frac{2\kappa}{j(j+1)}\,\frac{\mathbf J}{\hbar}\int_0^\infty\frac{PQ}{r^2}\,dr .$$

Multiplication by $(\mu_0/4\pi)ec\,g_I\mu_N\mathbf I/\hbar$ gives (1). The numerical check integrates these angular matrices over the sphere for $\kappa=\pm1,\pm2,\pm3$ and all three vector components.

Let $f$ be the quantum number of $\mathbf I+\mathbf J$. For $j=\tfrac12$, $\mathbf I\cdot\mathbf J/\hbar^2=\tfrac12[f(f+1)-I(I+1)-\tfrac34]$. This equals $I/2$ for $f=I+\tfrac12$ and $-(I+1)/2$ for $f=I-\tfrac12$. The splitting is

$$\Delta E=A\left(I+\tfrac12\right).$$

## The 1s integral

For 1s, $\kappa=-1$, and the point charge gives $V=-Z\alpha\hbar c/r$. Try $P=p\,r^\gamma e^{-\lambda r}$ and $Q=q\,r^\gamma e^{-\lambda r}$ in (4). The terms in $1/r$ give

$$(\gamma-1)p=Z\alpha\,q,\qquad -(\gamma+1)q=Z\alpha\,p .$$

Eliminating $q/p$ yields $1-\gamma^2=(Z\alpha)^2$. The positive root is taken. The other solution behaves as $r^{-|\gamma|}$ and is not normalizable when $|\gamma|\ge\tfrac12$. For smaller $|\gamma|$ normalization does not exclude it, and taking the less singular solution is then an added condition.

The second relation gives $q/p=-Z\alpha/(1+\gamma)=-\sqrt{(1-\gamma)/(1+\gamma)}$. The terms without $1/r$ are

$$-\hbar c\lambda\,p=(E+mc^2)q,\qquad \hbar c\lambda\,q=(E-mc^2)p .$$

Dividing one by the other gives $(mc^2-E)/(mc^2+E)=(q/p)^2=(1-\gamma)/(1+\gamma)$, hence $E=\gamma mc^2$. The first of the pair then gives $\lambda=Z\alpha mc/\hbar=Z/a_0$. With a common constant $N$,

$$P=N\sqrt{1+\gamma}\;r^\gamma e^{-\lambda r},\qquad Q=-N\sqrt{1-\gamma}\;r^\gamma e^{-\lambda r}.$$

As $(1+\gamma)+(1-\gamma)=2$, the normalization is

$$\frac{2N^2\,\Gamma(2\gamma+1)}{(2\lambda)^{2\gamma+1}}=1 .$$

As $\sqrt{(1+\gamma)(1-\gamma)}=Z\alpha$, the integral for $\gamma>\tfrac12$ is

$$\int_0^\infty\frac{PQ}{r^2}dr=-N^2Z\alpha\int_0^\infty r^{2\gamma-2}e^{-2\lambda r}dr=-N^2Z\alpha\,\frac{\Gamma(2\gamma-1)}{(2\lambda)^{2\gamma-1}}=-\frac{Z\alpha}{2}(2\lambda)^2\,\frac{\Gamma(2\gamma-1)}{\Gamma(2\gamma+1)} .$$

Two uses of $\Gamma(x+1)=x\Gamma(x)$ give $\Gamma(2\gamma+1)=2\gamma(2\gamma-1)\Gamma(2\gamma-1)$. The result is $-Z\alpha\lambda^2/[\gamma(2\gamma-1)]$, which is (2).

## The non-relativistic limit

For $\kappa=-1$ and $j=\tfrac12$, the angular coefficient is $2\kappa/[j(j+1)]=-8/3$. It cancels the negative sign of the integral:

$$A_{1s}=\frac{2\mu_0}{3\pi}\,ec\alpha\,g_I\mu_N\frac{Z^3}{a_0^2}F=\frac23\mu_0\,(2\mu_B)\,g_I\mu_N\,\frac{Z^3}{\pi a_0^3}\,F. \tag{5}$$

The second form uses $c\alpha=\hbar/(ma_0)$ and $e\hbar/m=2\mu_B$. Without $F$ it is the Fermi contact value, with $|\psi(0)|^2=Z^3/(\pi a_0^3)$ and electron $g=2$.

A contact term arises from a spread-out integrand as follows. To leading order, (4) gives $Q=(\hbar/2mc)(P'-P/r)$ for an s state. Then

$$\frac{PQ}{r^2}=\frac{\hbar}{2mc}\left(\frac{PP'}{r^2}-\frac{P^2}{r^3}\right)=\frac{\hbar}{4mc}\frac{d}{dr}\left(\frac{P^2}{r^2}\right).$$

This is a total derivative. Its integral is $-(\hbar/4mc)\,4\pi|\psi(0)|^2$, so the value at the origin determines the result although the integrand extends over atomic distances.

The first corrections follow with $x=(Z\alpha)^2$. Since $\gamma^2=1-x$ and $\gamma=1-x/2-x^2/8+\dots$,

$$\gamma(2\gamma-1)=2(1-x)-\gamma=1-\tfrac32x+\tfrac18x^2+\dots$$

Inverting, the $x^2$ coefficient is $-\tfrac18+\left(\tfrac32\right)^2=\tfrac{17}8$:

$$F=1+\tfrac32(Z\alpha)^2+\tfrac{17}8(Z\alpha)^4+\dots$$

## Hydrogen

With $\alpha=0.00729735$, $a_0=5.29177\times10^{-11}$ m and $F=1.000080$, equation (2) gives

$$\int_0^\infty\frac{PQ}{r^2}dr=-\frac{0.00729735\times1.000080}{(5.29177\times10^{-11}\ \mathrm m)^2}=-2.6061\times10^{18}\ \mathrm{m^{-2}} .$$

With the proton values $g_I=5.585695$ and $\mu_N=5.05078\times10^{-27}$ J/T, (1) gives $A=9.4175\times10^{-25}$ J. For $I=\tfrac12$ the splitting equals $A$, which corresponds to 1421.27 MHz. The contact value is 1421.16 MHz, and $1421.16\times1.000080=1421.27$.

Two effects outside this model can be estimated by factors. The finite proton mass reduces $|\psi(0)|^2$ by the cube of the reduced-mass ratio, 0.998368. The anomalous magnetic moment of the electron multiplies the contact term by 1.001160. Together they give

$$1421.27\times0.998368\times1.001160=1420.60\ \mathrm{MHz}.$$

Further radiative corrections, recoil beyond the reduced mass, and the structure of the proton are left out. The omitted radiative terms are of relative order $\alpha\cdot Z\alpha\approx5\times10^{-5}$, the same order as $F-1$, so the decimals above describe the model and are not a prediction to that accuracy.

## Where the integral diverges

Near the origin the integrand behaves as $r^{2\gamma-2}$. Its integral converges there if and only if $2\gamma-1>0$, that is

$$Z\alpha<\frac{\sqrt3}{2},\qquad Z<118.68 .$$

The energy $\gamma mc^2$ remains real up to $Z\alpha=1$, so the hyperfine integral fails before the energy formula does. The reason is the weight $1/r^2$: the norm contains $r^{2\gamma}$, which is harmless at the origin.

At $Z=118$, $\gamma=0.508457$ and $2\gamma-1=0.016914$, so

$$F=\frac1{0.508457\times0.016914}=116.3 .$$

At $\gamma=\tfrac12$ the normalization gives $N^2=2\lambda^2$. With a lower cutoff $\varepsilon$, the small-$r$ part of $F$ is $2\int_\varepsilon dr/r$. Each further decade of cutoff adds $2\ln10=4.605$, without limit.

For $0<\gamma<\tfrac12$ the cut-off integral grows as $\varepsilon^{2\gamma-1}$. The expression $1/[\gamma(2\gamma-1)]$ is negative there, but $PQ$ keeps one sign and every cut-off value of $F$ is positive. The negative number is a continuation of the formula beyond its range. Code should refuse to return it as a splitting.

The share of the converged point-nucleus integral that comes from $r<b$ is, for $2\lambda b\ll1$,

$$s(b)\approx\frac{(2\lambda b)^{2\gamma-1}}{\Gamma(2\gamma)},$$

because $e^{-2\lambda r}\approx1$ in that region. For $b=6$ fm, quadrature gives a share of 0.023% at $Z=1$, 9.1% at $Z=80$ and 95% at $Z=118$. In the last case most of the point-nucleus result comes from a region where a point charge is no longer a sound model.

The same formula sets the demand on a radial grid. At $Z=118$, where $\Gamma(2\gamma)=0.990$, leaving out a share of 1% requires $(2\lambda b)^{0.016914}\approx0.0099$, or $2\lambda b\approx10^{-118.5}$. A logarithmic grid that simply drops the piece below its first point would have to span about 119 decades below the orbital radius $1/\lambda$. The substitution $t=r^{2\gamma-1}$ removes the difficulty, since $r^{2\gamma-2}dr=dt/(2\gamma-1)$. Near the threshold $F$ is also sensitive to its input: at leading order $\delta F/F\approx-2\,\delta\gamma/(2\gamma-1)$.

## A nucleus of finite charge radius

Let the charge lie on a shell of radius $R$, with the magnetic dipole still a point at the centre. Inside, $V=-Z\alpha\hbar c/R$ is constant. The regular solution for $\kappa=-1$ starts as $P=p_0r$. Inserting $Q=q_0r^2$ in the second equation of (4) gives

$$-3\hbar c\,q_0=(E-V-mc^2)\,p_0 .$$

Hence $PQ/r^2=p_0q_0r$, which vanishes at the origin. The integral is finite even for $\gamma<\tfrac12$, so the divergence needs both the point charge, which gives $PQ\propto r^{2\gamma}$, and the point dipole, which gives the weight $1/r^2$. Spreading the magnetization instead would also remove it, since $\mathbf A$ then vanishes as $r$ at the origin and the integrand behaves as $r^{2\gamma+1}$. Numerical solution for $R=6$ fm gives:

| $Z$ | $F$, point charge | $F$, shell |
|---|---|---|
| 80 | 1.97 | 1.77 |
| 110 | 8.70 | 3.69 |
| 118 | 116 | 4.91 |
| 125 | divergent | 6.56 |

At $Z=80$ the shell lowers $F$ by 10% relative to the point value. Nothing special happens between $Z=118$ and $Z=125$. These are values of a one-electron model with a round radius; they omit the spread of nuclear magnetization and radiative corrections, which a prediction for a particular nucleus would need.

The approach to $R=0$ follows from scaling. For $r\sim R\ll Z\alpha\hbar/(mc)$, the potential energy, of size $Z\alpha\hbar c/R$, dominates $E$ and $mc^2$ in (4), so $P$ and $Q$ are $R^\gamma$ times functions of $r/R$. This region contributes a term proportional to $R^{2\gamma}R^{-2}R=R^{2\gamma-1}$. For $\gamma>\tfrac12$ the term is a vanishing correction: at $Z\alpha=0.5$, removing it by extrapolation from two small radii gives $F=1.57735$, equal to the point formula to the digits shown.

For $\gamma<\tfrac12$ the term grows. At $Z=130$, $F$ is 223.2, 531.8 and 1250.9 for $R=10^{-5}$, $10^{-6}$ and $10^{-7}$ in units of $\hbar/(mc)$. Taking differences removes a constant part of $F$, and the exponent is

$$-\log_{10}\frac{1250.9-531.8}{531.8-223.2}=-0.367,$$

in agreement with $2\gamma-1=-0.367$ for $\gamma=0.3163$. For such $Z$ the splitting from a point dipole has no point-charge limit, and a finite nuclear size is a necessary input.

## Values computed for the example and the checks

```
largest error of angular matrices: 8.9e-15
fine-structure constant: 0.007297353
Bohr radius: 5.291772e-11 m
proton g factor: 5.585695
nuclear magneton: 5.050784e-27 J/T
H 1s gamma: 0.999973374
H 1s integral of PQ/r^2: -2.606140e+18 m^-2
H 1s constant A: 9.417455e-25 J
H 1s contact splitting, g=2: 1421.160 MHz
H 1s Dirac splitting: 1421.273 MHz
reduced-mass factor: 0.998368
electron anomaly factor: 1.001160
H 1s splitting with both factors: 1420.599 MHz
point nucleus Z=1: gamma=0.999973, F=1.000080
point nucleus Z=20: gamma=0.989292, F=1.032944
point nucleus Z=40: gamma=0.956451, F=1.145285
point nucleus Z=60: gamma=0.899052, F=1.393655
point nucleus Z=80: gamma=0.811906, F=1.974425
point nucleus Z=100: gamma=0.683730, F=3.980209
point nucleus Z=110: gamma=0.596371, F=8.699736
point nucleus Z=118: gamma=0.508457, F=116.283732
fourth-order coefficient from quadrature: 2.1324
limiting Z for gamma=1/2: 118.677
gain in F per cutoff decade at gamma=1/2: 4.60517
share of point integral from r<6 fm, Z=1: 2.268e-04
share of point integral from r<6 fm, Z=80: 9.083e-02
share of point integral from r<6 fm, Z=118: 9.492e-01
Z alpha=0.5, shell F at R=1e-4 hbar/mc: 1.575168
Z alpha=0.5, shell F at R=1e-5 hbar/mc: 1.576946
Z alpha=0.5, shell F extrapolated to R=0: 1.577350
Z alpha=0.5, point formula F: 1.577350
shell R=6 fm, Z=80: E/mc^2=0.812031, F=1.7738
shell R=6 fm, Z=110: E/mc^2=0.599035, F=3.6884
shell R=6 fm, Z=118: E/mc^2=0.515214, F=4.9124
shell R=6 fm, Z=125: E/mc^2=0.426535, F=6.5629
Z=130 gamma: 0.316310
Z=130, shell F at R=1e-05 hbar/mc: 223.241
Z=130, shell F at R=1e-06 hbar/mc: 531.848
Z=130, shell F at R=1e-07 hbar/mc: 1250.882
Z=130 growth exponent, numerical: -0.36734
Z=130 growth exponent, 2 gamma - 1: -0.36738
```
